Fracturing turns a metal shape into rectangles, one per flash of a shaped-beam writer. I want the smallest possible number of them.

Conventions. The shape P is a bounded, connected region with sides parallel to x and y. Its boundary consists of one outer loop and H hole loops. All loops are simple and mutually disjoint, and each hole has positive area. At a convex vertex the metal fills a quarter turn, at a reflex vertex three quarter turns; I count C convex and V reflex vertices, hole corners included. The rectangles have sides parallel to x and y, cover P, and overlap at most along their edges.

A chord is a horizontal or vertical segment that joins two reflex vertices and whose points between the ends lie in the interior of P. Two chords are disjoint if they share no point, not even an end. L is the largest number of mutually disjoint chords. The claim I build up to is

R_min = V − L − H + 1.

PROBLEM 1. Counting convex corners

Express C through V and H.

Solution. I walk along each loop with the metal on my left. A convex vertex is then a left quarter turn and a reflex vertex a right quarter turn. The outer loop is walked counterclockwise, so its left turns exceed its right turns by 4. Each hole loop is walked clockwise, so its right turns exceed its left turns by 4. Adding the loops,

C − V = 4 − 4H, so C = V + 4 − 4H.

Check on a plus made of five equal square cells: it has 8 convex and 4 reflex vertices and no hole, and 8 − 4 = 4.

PROBLEM 2. From corners to cuts

Take any fracture of P into R rectangles. The rectangle edges inside P form straight cuts. I extend each cut as far as it continues in a straight line through the interior of P, and call the result a maximal cut. Let S be the number of maximal cuts and X the number of points where two of them cross. Show that

R = S + X + 1 − H.

Solution. I count the 4R rectangle corners by the place where they sit. Around any point, each adjoining rectangle fills either a quarter turn, with a corner there, or a half turn, with a straight edge there. This leaves the following places for corners:

• A convex vertex of P holds 1 corner.
• A reflex vertex holds either 1 corner and a straight edge, or 3 corners. Let w be the number of reflex vertices of the second kind.
• A T-junction, where a cut ends on a side of P or on a perpendicular cut, holds 2 corners. Let T be their number.
• A crossing holds 4 corners.

Therefore

4R = C + V + 2(w + T) + 4X.

Next I count the ends of the maximal cuts. There are 2S of them. A T-junction is the end of one cut and a crossing is the end of none. A reflex vertex with 1 corner is the end of one cut, and a reflex vertex with 3 corners is the end of two. So

2S = T + V + w, or T = 2S − V − w.

I insert this and the result of Problem 1:

4R = (V + 4 − 4H) + V + 2w + 4S − 2(V + w) + 4X = 4S + 4X + 4 − 4H.

Division by 4 gives the claim. The number w has dropped out.

PROBLEM 3. The lower bound

Show that every fracture has R ≥ V − L − H + 1.

Solution. I sort the maximal cuts by how many of their ends are reflex vertices. Let g cuts have two such ends, s₁ cuts one, and s₀ cuts none. A maximal cut cannot pass through a reflex vertex, because on one side of that vertex its line runs along the boundary. So the g cuts with two reflex ends are chords in the sense defined above.

The reflex vertices receive V + w cut ends in total, hence

g + (g + s₁) = V + w.

It follows that

S = g + s₁ + s₀ = V + w − g + s₀.

With Problem 2 this becomes the exact count

R = V − g + w + X + s₀ + 1 − H.   (A)

The g chords need not be disjoint. Two of them can meet in two ways: they cross, or they share a reflex vertex. They cannot form a T-junction, since both ends of a chord are reflex vertices. Each crossing involves one pair of cuts, and so does each of the w vertices where two cuts end. At most X + w pairs of chords therefore meet.

From each meeting pair I delete one chord. At least g − X − w chords survive, and they are mutually disjoint. By the definition of L,

g − X − w ≤ L.

I put this into (A) and use s₀ ≥ 0:

R ≥ V − L − H + 1.

A crossing thus costs at least as much as it gains: using both crossing chords raises g by one and X by one.

PROBLEM 4. The bound is attained

Construct a fracture with R = V − L − H + 1.

Solution. I choose a set M of L mutually disjoint chords and draw them. Each uses two reflex vertices, and no vertex is used twice. From each of the remaining reflex vertices I draw a horizontal cut into the metal. It prolongs the horizontal side at that vertex and stops where it first meets the boundary of P or a vertical chord of M.

Step 1: no two horizontal cuts overlap. Suppose two overlapping cuts start at reflex vertices and run in the same direction. The start of one would lie inside the other, where there is no boundary point, unless the starts coincide. A chord of M can be read in either direction, so this also excludes an overlap between a new cut and a horizontal chord of M. Suppose instead that two new cuts run towards each other from vertices v and u and overlap. Then the segment from v to u is a chord that meets no chord of M. Adding it to M would give L + 1 disjoint chords, which contradicts the choice of L.

Step 2: the angles. Every reflex vertex now has at least one cut, which splits its three quarter turns into a half turn and a quarter turn, or into smaller parts. Every other cut end lies on a perpendicular side or chord, where it makes two quarter turns. So at each boundary point of a piece, every sector filled by that piece is a quarter turn or a half turn.

Step 3: the pieces are rectangles. Let Q be the open interior of one piece, and let K be an open rectangle of largest area inside Q, with sides parallel to the axes. I look at one side of K without its end points.

• If part of this side lay in Q and part did not, there would be a point of transition. There Q would fill the half turn on the side of K and continue beyond it, so its sector would exceed a half turn. Step 2 forbids this.
• If the whole side lay in Q, then at each of its two end points Q would fill the quarter turn of K and continue past the side. By Step 2 it would fill the next quarter turn as well. A thin strip beyond the side would then belong to Q, and K could be enlarged, against its choice.

So no point of the four sides belongs to Q. A corner of K cannot belong to Q either, because nearby side points would then belong to it too. Since Q is connected, Q = K.

Step 4: the count. Each of the L chords serves two reflex vertices, and each other cut serves one, so I have drawn V − L cuts. Two horizontal cuts may reach the same point of a vertical chord from opposite sides. In the convention of Problem 2 they then form one maximal cut and one crossing, which lowers S by one and raises X by one. There are no other crossings. In every case

S + X = V − L,

and Problem 2 gives R = V − L − H + 1. Together with Problem 3 this proves

R_min = V − L − H + 1.

PROBLEM 5. A trial with chords: the plus

Find R_min for a metal plus made of five equal square cells.

Solution. The four reflex vertices are the corners of the central cell, so V = 4 and H = 0. The four sides of the central cell run through metal and join reflex vertices, so they are the chords. Neighbouring sides share a corner and are not disjoint. Opposite sides are disjoint. Any three sides contain two neighbours, hence L = 2 and

R_min = 4 − 2 − 0 + 1 = 3.

Cutting along the top and bottom sides of the central cell produces these three rectangles: one bar of three cells and two single cells.

The plus also shows why shared ends must count as a meeting. If I cut along all four chords, then g = 4, w = 4 and X = s₀ = 0, and (A) gives

R = 4 − 4 + 4 + 0 + 0 + 1 − 0 = 5.

The two extra chords have raised the count from 3 to 5.

PROBLEM 6. The square metal ring

A square metal ring has outer side a = 400 nm and a centred square hole of side b = 200 nm, with all sides parallel to x and y. Find the minimum number of rectangles, give a fracture that attains it, and count all such fractures. Then find the writing time of 10⁸ separate rings in a model writer that flashes one rectangle at a time. I assume a largest flash side of 500 nm, an exposure of 250 ns per flash and a settling time of 100 ns per flash.

Solution. The four outer corners are convex. At each hole corner the metal fills three quarter turns, so V = 4, and there is one hole, so H = 1.

Two hole corners on a common horizontal or vertical line are the ends of one hole side. The segment between them is that side. It belongs to the boundary and not to the interior of the metal, so it is no chord. Hence L = 0 and

R_min = 4 − 0 − 1 + 1 = 4.

For an explicit fracture I put the lower left outer corner at the origin and write d = (a − b)/2 for the width of the metal. Four rectangles follow each other around the hole:

• bottom: 0 ≤ x ≤ d + b, 0 ≤ y ≤ d
• right: d + b ≤ x ≤ a, 0 ≤ y ≤ d + b
• top: d ≤ x ≤ a, d + b ≤ y ≤ a
• left: 0 ≤ x ≤ d, d ≤ y ≤ a

Since a = d + (d + b), each one measures d by d + b. Their total area is

4d(d + b) = (a − b)(a + b) = a² − b²,

which is the area of the ring. Here d = 100 nm and d + b = 300 nm, so each rectangle fits into one flash of the model writer.

How many fractures reach the minimum? Without chords g = 0, and (A) reads

R = 4 + w + X + s₀.

The minimum requires w = X = s₀ = 0. So there are four cuts, one from each hole corner, and each prolongs one of the two hole sides that meet there. A horizontal prolongation and a vertical one lie on lines that meet at hole corners, and neither contains a hole corner other than its own start. Cuts from different corners therefore never meet, and each runs to the outer edge. Both directions are allowed at each corner, since either one leaves a half turn and a quarter turn. The choices are independent, two at each of the four corners, which gives 16 minimum fractures. The one listed above is among them, and so is the fracture into two full-length bars and two short ones.

For comparison I prolong both hole sides at every hole corner. Then w = 4 and X = s₀ = 0, so R = 4 + 4 = 8.

In the model writer each flash takes the exposure plus the settling time. With 4 flashes per ring the 10⁸ rings take 140 s. With 8 flashes per ring they take 280 s. At equal time per flash, the minimum fracture halves the writing time of this comparison.

The count R_min = 4 does not depend on a, b or the centring of the hole. It uses a hole that lies strictly inside the outer square with its sides parallel to the outer sides.